**Rabi-frequency and doubled modulation of a parallel spin pair**

For two uncoupled spins 1/2 that start parallel, the antiparallel population is P = (1 − cos Ωt)/2 when one spin is driven on resonance and P = (1 − cos 2Ωt)/4 when both are driven equally; Ω is the Rabi angular frequency (W in the program) and t the pulse length. The program asserts both laws, and the general law with unequal Rabi frequencies and detunings, against diagonalization of the 4×4 Hamiltonian. It also asserts the effect of coherent and partly antiparallel starting states, the singlet content during and after the pulse, and the different roles of isotropic exchange in the two cases. For a model pair at the Si/SiO2 interface it propagates the full oscillating field and asserts that the rotating-wave law holds within a stated tolerance. The output shows Fourier amplitudes at Ω and 2Ω of 0.474 and 0.001 at 9700 MHz, where one spin responds, and 0.006 and 0.248 at 300 MHz, where both do. It also sizes frequency spread, uneven drive, dipolar coupling, exchange and pair loss, using rough typical parameters.

## Verification by program

```python
"""Antiparallel population P of two uncoupled spins 1/2 that start parallel.
Result under test: one spin driven   P = (1 - cos(W t))/2
                   both driven alike P = (1 - cos(2 W t))/4
W: Rabi angular frequency; up/down refer to the static field.
Frequencies in MHz, angular frequencies in rad/us, times in us, fields in mT.
Basis order: up-up, up-down, down-up, down-down (oxide spin a first, interface spin b second).
"""
import numpy as np
from scipy import constants as const

TWO_PI = 2 * np.pi
sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5]).astype(complex)
one = np.eye(2)
ax, ay, az = [np.kron(s, one) for s in (sx, sy, sz)]
bx, by, bz = [np.kron(one, s) for s in (sx, sy, sz)]
exchange_op = ax @ bx + ay @ by + az @ bz
dipolar_op = az @ bz - 0.5 * (ax @ bx + ay @ by)
anti_proj = np.diag([0, 1, 1, 0]).astype(complex)
singlet = np.array([0, 1, -1, 0], complex) / np.sqrt(2)
triplet0 = np.array([0, 1, 1, 0], complex) / np.sqrt(2)
singlet_proj = np.outer(singlet, singlet.conj())
up_up = np.array([1, 0, 0, 0], complex)


def density(state):
    return np.outer(state, state.conj())


def evolve(H, rho, times):
    """Density matrices at all times, by diagonalization."""
    energy, vec = np.linalg.eigh(H)
    r = vec.conj().T @ rho @ vec
    phase = np.exp(-1j * np.outer(times, energy))
    r_t = phase[:, :, None] * r * phase.conj()[:, None, :]
    return vec @ r_t @ vec.conj().T


def expect(op, rhos):
    return np.einsum('ij,tji->t', op, rhos).real


def rotating_H(wa, wb, da=0.0, db=0.0):
    return wa * ax + wb * bx + da * az + db * bz


def formula(wa, wb, da, db, t):
    """Derived law with Rabi frequencies wa, wb and detunings da, db."""
    def m(w, d):
        total = np.sqrt(w**2 + d**2)
        return 1 - 2 * (w / total)**2 * np.sin(total * t / 2)**2
    return (1 - m(wa, da) * m(wb, db)) / 2


def harmonic(P, t, w, n):
    """Fourier amplitude at n times w; t covers whole Rabi periods evenly."""
    return abs(2 * np.mean(P * np.exp(-1j * n * w * t)))


# ---------- ideal law, from 4x4 diagonalization ----------
rng = np.random.default_rng(4)
w = 1.7
period = TWO_PI / w
t = np.arange(400) / 400 * 2 * period
rho0 = density(up_up)
P_one = expect(anti_proj, evolve(rotating_H(w, 0), rho0, t))
P_both = expect(anti_proj, evolve(rotating_H(w, w), rho0, t))
assert np.allclose(P_one, (1 - np.cos(w * t)) / 2, atol=1e-11)
assert np.allclose(P_both, (1 - np.cos(2 * w * t)) / 4, atol=1e-11)
one_lines = [harmonic(P_one, t, w, n) for n in (1, 2)]
both_lines = [harmonic(P_both, t, w, n) for n in (1, 2)]
assert np.allclose(one_lines, [0.5, 0], atol=1e-11)
assert np.allclose(both_lines, [0, 0.25], atol=1e-11)

# general Rabi frequencies and detunings
for _ in range(8):
    wa, wb, da, db = rng.uniform(0.3, 3, 4)
    P = expect(anti_proj, evolve(rotating_H(wa, wb, da, db), rho0, t))
    assert np.allclose(P, formula(wa, wb, da, db, t), atol=1e-11)
# on resonance: lines at the sum and difference of the Rabi frequencies
P = expect(anti_proj, evolve(rotating_H(1.1, 1.9), rho0, t))
assert np.allclose(P, 0.5 - np.cos(3.0 * t) / 4 - np.cos(0.8 * t) / 4, atol=1e-11)

# ---------- other starting states ----------
mixture = np.diag([0.3, 0, 0, 0.7]).astype(complex)
for H, ref in ((rotating_H(w, 0), P_one), (rotating_H(w, w), P_both)):
    assert np.allclose(expect(anti_proj, evolve(H, mixture, t)), ref, atol=1e-11)
for _ in range(5):
    c = rng.normal(size=2) + 1j * rng.normal(size=2)
    c /= np.linalg.norm(c)
    rho = density(np.array([c[0], 0, 0, c[1]]))
    Y = np.trace(4 * ay @ by @ rho).real
    P = expect(anti_proj, evolve(rotating_H(w, w), rho, t))
    assert np.allclose(P, (1 - Y) * (1 - np.cos(2 * w * t)) / 4, atol=1e-11)
    P = expect(anti_proj, evolve(rotating_H(w, 0), rho, t))
    assert np.allclose(P, P_one, atol=1e-11)
silent = density(np.array([1, 0, 0, -1], complex) / np.sqrt(2))
silent_max = expect(anti_proj, evolve(rotating_H(w, w), silent, t)).max()
assert silent_max < 1e-11
remainder = 0.1
rho_q = np.diag([(1 - remainder) / 2, remainder / 2, remainder / 2,
                 (1 - remainder) / 2]).astype(complex)
contrast_q = []
for H, ref in ((rotating_H(w, 0), P_one), (rotating_H(w, w), P_both)):
    P = expect(anti_proj, evolve(H, rho_q, t))
    assert np.allclose(P - remainder, (1 - 2 * remainder) * ref, atol=1e-11)
    contrast_q.append(np.ptp(P) / np.ptp(ref))

# ---------- singlet content during and after the pulse ----------
during_one = expect(singlet_proj, evolve(rotating_H(w, 0), rho0, t))
during_both = expect(singlet_proj, evolve(rotating_H(w, w), rho0, t))
assert np.allclose(during_one, P_one / 2, atol=1e-11)
assert during_both.max() < 1e-11
difference = 0.9
free_t = np.arange(200) / 200 * TWO_PI / difference
for H in (rotating_H(w, 0), rotating_H(w, w)):
    for length in (0.4, 1.3):
        after = evolve(H, rho0, np.array([length]))[0]
        mean_s = expect(singlet_proj, evolve(difference * az, after, free_t)).mean()
        assert np.isclose(mean_s, np.trace(anti_proj @ after).real / 2, atol=1e-11)

# ---------- isotropic exchange ----------
J = 3 * w
P = expect(anti_proj, evolve(rotating_H(w, w) + J * exchange_op, rho0, t))
assert np.allclose(P, P_both, atol=1e-11)
P = expect(anti_proj, evolve(rotating_H(w, 0) + J * exchange_op, rho0, t))
exchange_damage = np.max(abs(P - P_one))
assert exchange_damage > 0.1

# ---------- example: oxide spin a, interface dangling bond b ----------
g_a, g_b = 2.0005, 2.008              # rough typical g factors
B1 = 0.3                              # rotating amplitude, mT
carriers = {'high': 9700.0, 'low': 300.0}
distance_nm, lifetime, temperature = 6.0, 10.0, 300.0
g_spread = (0.0005, 0.0008)           # rough standard deviations
hyperfine_spread = (0.03, 0.10)       # rough standard deviations, mT
B1_spread = 0.05
muB = const.physical_constants['Bohr magneton'][0]
mhz_per_mT = muB / const.h * 1e-9     # per unit g
rabi_a, rabi_b = g_a * mhz_per_mT * B1, g_b * mhz_per_mT * B1
wa, wb = TWO_PI * rabi_a, TWO_PI * rabi_b


def lab_population(carrier, B0, duration, steps=200):
    """P with the full linearly oscillating field 2*B1*cos; no rotating wave."""
    H0 = TWO_PI * mhz_per_mT * B0 * (g_a * az + g_b * bz)
    V = TWO_PI * mhz_per_mT * 2 * B1 * (g_a * ax + g_b * bx)
    mid = np.cos(TWO_PI * (np.arange(steps) + 0.5) / steps)
    energy, vec = np.linalg.eigh(H0 + mid[:, None, None] * V)
    dt = 1 / (carrier * steps)
    U = (vec * np.exp(-1j * energy * dt)[:, None, :]) @ vec.conj().transpose(0, 2, 1)
    partial, total = [], np.eye(4, dtype=complex)
    for step in U:
        total = step @ total
        partial.append(total)
    n_cycles = int(np.ceil(duration * carrier))
    states = [up_up]
    for _ in range(n_cycles - 1):
        states.append(total @ states[-1])
    middle = np.array(partial)[:, 1:3, :]
    amp = np.einsum('kij,nj->nki', middle, np.array(states))
    P = np.sum(abs(amp)**2, axis=2).ravel()
    times = np.arange(1, P.size + 1) * dt
    keep = times <= duration
    return times[keep], P[keep]


dip = (const.mu_0 * g_a * g_b * muB**2
       / (4 * np.pi * const.h * (distance_nm * 1e-9)**3)) * 1e-6
node, weight = np.polynomial.hermite_e.hermegauss(31)
weight = weight / weight.sum()
data = {}
for name, carrier in carriers.items():
    g_ref = g_a if name == 'high' else (g_a + g_b) / 2
    B0 = carrier / (g_ref * mhz_per_mT)
    da = TWO_PI * (g_a * mhz_per_mT * B0 - carrier)
    db = TWO_PI * (g_b * mhz_per_mT * B0 - carrier)
    w_ref = wa if name == 'high' else (wa + wb) / 2
    T = TWO_PI / w_ref
    times, P = lab_population(carrier, B0, 2 * T)
    error = np.max(abs(P - formula(wa, wb, da, db, times)))
    # counter-rotating wiggle is of order Rabi/carrier; 0.002 covers time steps
    assert error < w_ref / (TWO_PI * carrier) + 0.002
    lines = [harmonic(P, times, w_ref, n) for n in (1, 2)]
    samples = np.interp(np.array([0.25, 0.5, 1.0]) * T, times, P)
    # static spread of both Larmor frequencies
    sig = [TWO_PI * np.hypot(carrier * gs / 2, 2 * mhz_per_mT * hs)
           for gs, hs in zip(g_spread, hyperfine_spread)]
    peak_t = T / 2 if name == 'high' else T / 4
    shift_a, shift_b = da + sig[0] * node[:, None], db + sig[1] * node[None, :]
    spread_P = np.sum(weight[:, None] * weight * formula(wa, wb, shift_a, shift_b, peak_t))
    plain_P = float(formula(wa, wb, da, db, peak_t))
    tt = np.linspace(0, T, 300)
    H = rotating_H(wa, wb, da, db)
    dip_change = np.max(abs(
        expect(anti_proj, evolve(H + TWO_PI * dip * dipolar_op, rho0, tt))
        - expect(anti_proj, evolve(H, rho0, tt))))
    assert dip_change < 0.05
    data[name] = dict(B0=B0, split=(db - da) / TWO_PI, T=T, error=error, lines=lines,
                      samples=samples, sig=np.array(sig) / TWO_PI, spread=spread_P,
                      plain=plain_P, dip=dip_change,
                      polar=np.tanh(const.h * carrier * 1e6 / (2 * const.k * temperature)))
hi, lo = data['high'], data['low']
assert hi['lines'][0] > 15 * hi['lines'][1]
assert lo['lines'][1] > 8 * lo['lines'][0]
off_flip = rabi_b**2 / (rabi_b**2 + hi['split']**2)

# B1 inhomogeneity: contrast left after one Rabi period
scaled = w * (1 + B1_spread * node)
left_one = 1 - 2 * np.sum(weight * [expect(anti_proj, evolve(
    rotating_H(s, 0), rho0, np.array([period])))[0] for s in scaled])
left_both = 1 - 4 * np.sum(weight * [expect(anti_proj, evolve(
    rotating_H(s, s), rho0, np.array([period])))[0] for s in scaled])
assert np.isclose(left_one, np.exp(-(TWO_PI * B1_spread)**2 / 2), atol=1e-9)
assert np.isclose(left_both, np.exp(-(2 * TWO_PI * B1_spread)**2 / 2), atol=1e-9)

# singlet content grown from T0 after the pulse, low carrier
delta = TWO_PI * lo['split']
tq = np.linspace(0, 20 * lifetime, 80001)
content = expect(singlet_proj, evolve(delta * bz, density(triplet0), tq))
grown = np.trapezoid(content * np.exp(-tq / lifetime), tq) / lifetime \
    if hasattr(np, 'trapezoid') else np.trapz(content * np.exp(-tq / lifetime), tq) / lifetime
assert np.isclose(grown, 0.5 * (1 - 1 / (1 + (delta * lifetime)**2)), atol=1e-5)
_, vec = np.linalg.eigh(delta * bz + TWO_PI * dip * dipolar_op)
grown_dip = np.sum(abs(vec.conj().T @ singlet)**2 * abs(vec.conj().T @ triplet0)**2)

# rough exchange: 1 eV prefactor, 0.5 eV barrier, mass 0.3 electron masses
kappa = np.sqrt(2 * 0.3 * const.m_e * 0.5 * const.e) / const.hbar
J_rough = const.e / const.h * 1e-6 * np.exp(-2 * kappa * distance_nm * 1e-9)
loss = 1 - np.exp(-hi['T'] / lifetime)

# ---------- output ----------
print("Ideal P at fractions of a Rabi period: one driven, both driven")
for k in (25, 50, 100, 150, 200):
    print(f"  {k/200:.3f} period: {P_one[k]:.4f}, {P_both[k]:.4f}")
print(f"Ideal line amplitudes at W, 2W, one driven: {one_lines[0]:.3f}, {one_lines[1]:.3f}")
print(f"Ideal line amplitudes at W, 2W, both driven: {both_lines[0]:.3f}, {both_lines[1]:.3f}")
print(f"Largest P, both driven, from (uu - dd)/sqrt2: {silent_max:.3f}")
print(f"Largest singlet content in pulse, one driven: {during_one.max():.3f}")
print(f"Largest singlet content in pulse, both driven: {during_both.max():.3f}")
print(f"Exchange of 3 W: largest change of P, one driven: {exchange_damage:.3f}")
print(f"g factors (rough), oxide spin, interface spin: {g_a}, {g_b}")
print(f"Rotating amplitude B1: {B1} mT")
print(f"Rabi frequency, oxide spin, interface spin: {rabi_a:.3f}, {rabi_b:.3f} MHz")
for name, d in data.items():
    print(f"Carrier ({name}): {carriers[name]:.0f} MHz")
    print(f"  static field: {d['B0']:.2f} mT")
    print(f"  Larmor separation: {d['split']:.3f} MHz")
    print(f"  Rabi period: {1e3*d['T']:.1f} ns")
    s = d['samples']
    print(f"  full-field P at 1/4, 1/2, 1 period: {s[0]:.3f}, {s[1]:.3f}, {s[2]:.3f}")
    print(f"  full-field line amplitudes at W, 2W: {d['lines'][0]:.4f}, {d['lines'][1]:.4f}")
    print(f"  largest difference in P from rotating-wave law (cosine start, step error included): {d['error']:.4f}")
    print(f"  Larmor spread (std), oxide, interface: {d['sig'][0]:.2f}, {d['sig'][1]:.2f} MHz")
    print(f"  P at time of first ideal peak without, with spread: {d['plain']:.3f}, {d['spread']:.3f}")
    print(f"  largest change of P by secular dipolar coupling, pair axis normal to static field: {d['dip']:.4f}")
    print(f"  thermal polarisation at {temperature:.0f} K: {d['polar']:.1e}")
print(f"Largest off-resonant flip probability, high carrier: {off_flip:.4f}")
print(f"Spin distance (rough): {distance_nm} nm; dipolar coupling: {dip:.3f} MHz")
print(f"Exchange, rough tunnelling estimate: {J_rough:.1e} MHz")
print(f"g spread (rough std), oxide, interface: {g_spread[0]}, {g_spread[1]}")
print(f"Hyperfine spread (rough std): {hyperfine_spread[0]}, {hyperfine_spread[1]} mT")
print(f"B1 spread (rough std): {100*B1_spread:.0f} %")
print(f"  contrast left after one period, one, both: {left_one:.3f}, {left_both:.3f}")
print(f"Pair lifetime (rough): {lifetime} us; loss in one period: {100*loss:.2f} %")
print(f"Incoherent ud/du remainder {remainder}: contrast factor one, both: "
      f"{contrast_q[0]:.3f}, {contrast_q[1]:.3f}")
print(f"Mean singlet content grown from T0, low carrier: {grown:.4f}")
print(f"  long-time mean with dipolar coupling: {grown_dip:.4f}")
print("no test failed")
```

Output:

```
Ideal P at fractions of a Rabi period: one driven, both driven
  0.125 period: 0.1464, 0.2500
  0.250 period: 0.5000, 0.5000
  0.500 period: 1.0000, 0.0000
  0.750 period: 0.5000, 0.5000
  1.000 period: 0.0000, 0.0000
Ideal line amplitudes at W, 2W, one driven: 0.500, 0.000
Ideal line amplitudes at W, 2W, both driven: 0.000, 0.250
Largest P, both driven, from (uu - dd)/sqrt2: 0.000
Largest singlet content in pulse, one driven: 0.500
Largest singlet content in pulse, both driven: 0.000
Exchange of 3 W: largest change of P, one driven: 0.484
g factors (rough), oxide spin, interface spin: 2.0005, 2.008
Rotating amplitude B1: 0.3 mT
Rabi frequency, oxide spin, interface spin: 8.400, 8.431 MHz
Carrier (high): 9700 MHz
  static field: 346.43 mT
  Larmor separation: 36.366 MHz
  Rabi period: 119.0 ns
  full-field P at 1/4, 1/2, 1 period: 0.500, 0.979, 0.049
  full-field line amplitudes at W, 2W: 0.4738, 0.0009
  largest difference in P from rotating-wave law (cosine start, step error included): 0.0004
  Larmor spread (std), oxide, interface: 2.57, 4.78 MHz
  P at time of first ideal peak without, with spread: 0.979, 0.896
  largest change of P by secular dipolar coupling, pair axis normal to static field: 0.0036
  thermal polarisation at 300 K: 7.8e-04
Carrier (low): 300 MHz
  static field: 10.69 mT
  Larmor separation: 1.123 MHz
  Rabi period: 118.8 ns
  full-field P at 1/4, 1/2, 1 period: 0.500, 0.009, 0.001
  full-field line amplitudes at W, 2W: 0.0058, 0.2479
  largest difference in P from rotating-wave law (cosine start, step error included): 0.0076
  Larmor spread (std), oxide, interface: 0.84, 2.80 MHz
  P at time of first ideal peak without, with spread: 0.500, 0.500
  largest change of P by secular dipolar coupling, pair axis normal to static field: 0.0002
  thermal polarisation at 300 K: 2.4e-05
Largest off-resonant flip probability, high carrier: 0.0510
Spin distance (rough): 6.0 nm; dipolar coupling: 0.241 MHz
Exchange, rough tunnelling estimate: 1.1e-02 MHz
g spread (rough std), oxide, interface: 0.0005, 0.0008
Hyperfine spread (rough std): 0.03, 0.1 mT
B1 spread (rough std): 5 %
  contrast left after one period, one, both: 0.952, 0.821
Pair lifetime (rough): 10.0 us; loss in one period: 1.18 %
Incoherent ud/du remainder 0.1: contrast factor one, both: 0.800, 0.800
Mean singlet content grown from T0, low carrier: 0.4999
  long-time mean with dipolar coupling: 0.4943
no test failed
```
